# Direction-averaged screening and the GW head in a uniaxial insulator, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: averaging over wavevector directions

An electron added to an insulating crystal polarizes its surroundings, and the polarization lowers its energy. At long wavelength the effect is strong, because the Coulomb interaction grows as $1/q^2$ when the wavevector $q$ tends to zero. A GW calculation sums this interaction over a finite mesh of wavevectors, and at the mesh point $\mathbf q=0$ the summand is infinite. The cell around that point must be integrated by hand. In a crystal that screens differently along its axis and across it, the integrand also depends on the direction from which $\mathbf q=0$ is approached. The question is which single number replaces the inverse permittivity in that cell.

**The screened interaction at small $q$.** Let the nuclei be clamped and the crystal be a nonmagnetic insulator. In plane waves $\mathbf G$, the symmetrized dielectric matrix is the unit matrix minus the independent-electron response, multiplied on each side by the square root of the Coulomb interaction. The matrix elements of $e^{i\mathbf q\cdot\mathbf r}$ between filled and empty states whose crystal momenta differ by $\mathbf q$ vanish linearly in $q$, because at $\mathbf q=0$ the states are orthogonal. The square root of the Coulomb interaction supplies $1/q$. The matrix therefore has a finite limit which depends on the direction $\hat{\mathbf q}$:

$$\begin{pmatrix}\hat{\mathbf q}\cdot h\cdot\hat{\mathbf q} & b^\dagger\\ b & M\end{pmatrix},\qquad b_{\mathbf G}=\mathbf w_{\mathbf G}\cdot\hat{\mathbf q}.$$

Here $h$ is a $3\times3$ tensor, the column $b$ holds the wings, and the body $M$ does not depend on $\hat{\mathbf q}$. Let $(x_0,x)$ be the first column of the inverse. It obeys

$$(\hat{\mathbf q}\cdot h\cdot\hat{\mathbf q})x_0+b^\dagger x=1,\qquad b\,x_0+Mx=0.$$

The second equation gives $x=-M^{-1}b\,x_0$. Inserting it in the first gives

$$\frac1{x_0}=\hat{\mathbf q}\cdot h\cdot\hat{\mathbf q}-b^\dagger M^{-1}b\equiv\hat{\mathbf q}\cdot\varepsilon\cdot\hat{\mathbf q}.$$

Both terms are quadratic in $\hat{\mathbf q}$, so one tensor $\varepsilon$ describes all directions. It is the macroscopic electronic permittivity. The subtracted term is the effect of local fields; since $M$ is positive at zero frequency, it cannot raise the permittivity.

In a uniaxial crystal $\varepsilon$ has the value $p$ for both in-plane directions and $a$ along the axis. With $\mu$ the cosine of the angle between $\mathbf q$ and the axis, the head of the inverse matrix is

$$g(\mu)=\frac1{p(1-\mu^2)+a\mu^2}=\frac1{p+(a-p)\mu^2}.$$

This was tested on a medium with local permittivity $6+2.4(\cos x+\cos y)$, uniform along $z$, in a basis of 81 plane waves. For $\mathbf q$ along $z$ the wings vanish, because every $\mathbf G$ is perpendicular to $\mathbf q$, and the axial value is the mean, $6.0000$. Across the columns, local fields lower the permittivity to $5.4692$. Inverting the matrix for many directions and averaging gives $0.177249$; the closed formula derived next, fed with these two permittivities, gives the same six digits.

**The angular integral.** All directions are given equal weight for now. The integrand is even in $\mu$, so the average over the sphere is

$$A=\frac12\int_{-1}^{1}g(\mu)\,d\mu=\int_0^1\frac{d\mu}{p+(a-p)\mu^2}.$$

For $a>p>0$, put $\mu=\sqrt{p/(a-p)}\,\tan t$. Then $d\mu=\sqrt{p/(a-p)}\,dt/\cos^2t$, and the denominator becomes $p(1+\tan^2t)=p/\cos^2t$. The cosines cancel. The upper limit $\mu=1$ corresponds to $\tan t=\sqrt{(a-p)/p}$, and $\sqrt{p/(a-p)}/p=1/\sqrt{p(a-p)}$. Hence

$$\boxed{A=\frac{\arctan\sqrt{a/p-1}}{\sqrt{p(a-p)}}}$$

When $a\to p$, the arctangent approaches its argument and $A\to1/p$, as it must in an isotropic medium. When $a\gg p$, the arctangent tends to $\pi/2$ and $A\to\pi/(2\sqrt{pa})$. The average then falls as $a^{-1/2}$ and not as $a^{-1}$: directions with $|\mu|$ below $\sqrt{p/a}$ are still screened by a permittivity between $p$ and $2p$, and in this limit they supply half of the average (61 % at $a/p=10$). For $a<p$ the substitution $\mu=\sqrt{p/(p-a)}\tanh t$ gives, by the same steps,

$$A=\frac{\operatorname{artanh}\sqrt{1-a/p}}{\sqrt{p(p-a)}}.$$

**How far simpler averages err.** Since $\langle\mu^2\rangle=1/3$, the mean permittivity is $\bar\varepsilon=(2p+a)/3$. The function $1/x$ is convex, so the mean of the inverse is at least the inverse of the mean. Convexity also gives $g\le(1-\mu^2)/p+\mu^2/a$ for each direction. Averaging this,

$$\frac1{\bar\varepsilon}\le A\le\frac13\left(\frac2p+\frac1a\right).$$

The right side is the average over three perpendicular axes. For weak anisotropy write $D=(a-p)/\bar\varepsilon$ and $y=\mu^2-1/3$, so that $1/g=\bar\varepsilon(1+Dy)$. Expanding,

$$\bar\varepsilon A=1-D\langle y\rangle+D^2\langle y^2\rangle+\dots=1+\frac4{45}D^2+\dots,$$

because $\langle y\rangle=0$ and $\langle y^2\rangle=1/5-1/9=4/45$. On the three axes $y$ takes the values $-1/3,-1/3,2/3$, whose mean square is $2/9$. Both simpler averages are thus wrong in second order in $D$. The in-plane or the axial value alone is wrong in first order.

**From the average to an energy.** The Brillouin zone is sampled by $N$ points and the crystal cell has volume $V_c$. One mesh cell has volume $(2\pi)^3/(NV_c)$. Replace the cell at $\mathbf q=0$ by a sphere of that volume:

$$\frac{4\pi}3Q^3=\frac{8\pi^3}{NV_c}\quad\Rightarrow\quad Q=\left(\frac{6\pi^2}{NV_c}\right)^{1/3}.$$

This step justifies the equal weights. In a cell whose boundary lies at distance $R(\hat{\mathbf q})$, the radial integral of $q^2/q^2$ gives $R(\hat{\mathbf q})$, so each direction counts in proportion to its extent. With $R=Q$, and with $\varepsilon$ taken as constant inside the sphere,

$$\int_{q<Q}\frac{d^3q}{(2\pi)^3}\frac{e^2}{\varepsilon_0q^2}\,g=\frac{e^2}{8\pi^3\varepsilon_0}\,Q\,4\pi A=v_0A,\qquad v_0=\frac{e^2Q}{2\pi^2\varepsilon_0}.$$

The energy $v_0$ is the same integral without screening.

**The frequency integral.** In GW the self-energy of a state with band energy $E_n$ is

$$\Sigma(E)=\frac i{2\pi}\int d\omega\,e^{i\omega0^+}G(E+\omega)W(\omega),$$

with $\omega$ measured as an energy. For $q\to0$ the overlap of the state with its own band tends to one. Overlaps with other bands are of order $q$; their squares cancel the $1/q^2$ and leave no singular term. Products of head and wing are odd in $\mathbf q$ at order $1/q$ and integrate to zero over a cell with inversion symmetry. For a degenerate level, the overlap is summed over the partners. The band energy is taken as constant within the sphere.

For each direction, write the dynamic part of the head as a sum over excitation energies $\lambda>0$ with weight $B(\lambda)$:

$$g(\omega)-1=\int_0^\infty d\lambda\,B(\lambda)\frac{2\lambda}{\omega^2-(\lambda-i0)^2}.$$

At $\omega=0$ this says

$$\int_0^\infty d\lambda\,\frac{B(\lambda)}\lambda=\frac{1-g(0)}2.$$

For an occupied state $G(E+\omega)=1/(E+\omega-E_n-i0)$, with its pole in the upper half plane. Closing the contour of the dynamic part below encloses the pole $\omega=\lambda-i0$ alone. Its residue is $1/(E-E_n+\lambda)$, and the prefactor is $(i/2\pi)(-2\pi i)=1$. For an empty state the pole of $G$ lies below; closing above encloses $\omega=-\lambda+i0$, with residue $-1/(E-E_n-\lambda)$ and prefactor $(i/2\pi)(2\pi i)=-1$. In units of the bare interaction,

$$\Sigma_c^{\rm occ}=\int\frac{B\,d\lambda}{E-E_n+\lambda},\qquad \Sigma_c^{\rm emp}=\int\frac{B\,d\lambda}{E-E_n-\lambda}.$$

At $E=E_n$ these are $+(1-g)/2$ and $-(1-g)/2$, with $g$ the static value. The unscreened part of $W$ needs the factor $e^{i\omega0^+}$, which closes the contour above: it gives $-1$ for an occupied state and zero for an empty one. Averaging over directions and multiplying by $v_0$,

$$\Sigma^{\rm occ}=-v_0+\frac{v_0}2(1-A)=-\frac{v_0}2(1+A),\qquad \Sigma^{\rm emp}=-\frac{v_0}2(1-A).$$

The difference, empty minus occupied, is the head part of the gap:

$$\boxed{\Delta_{\rm head}=v_0A}$$

No plasmon model enters at $E=E_n$; the static tensor suffices there.

**Numbers.** Take $p=6.8$, $a=8.4$ and a cell of $0.46\times0.46\times0.30$ nm, rough typical values for rutile TiO$_2$, a candidate dielectric for memory capacitors. Then $\sqrt{a/p-1}=0.48507$, its arctangent is $0.45163$, and $\sqrt{p(a-p)}=3.29848$, so

$$A=\frac{0.45163}{3.29848}=0.1369,\qquad \frac1A=7.30.$$

A $4\times4\times6$ mesh has $N=96$ and $V_c=0.06348$ nm$^3$, which gives $Q=2.134$ nm$^{-1}$. With $e^2/(2\pi^2\varepsilon_0)=0.9167$ eV nm, $v_0=1.956$ eV. The heads are $-1.112$ eV for an occupied state and $-0.844$ eV for an empty one. Their difference is $v_0A=0.268$ eV, or 268 meV.

Relative to $A$, the inverse of the mean permittivity is 0.41 % low and the three-axis average 0.58 % high. Using the in-plane direction alone is 7.4 % high, and the axial direction alone 13 % low. For so weak an anisotropy both simple averages are close to $A$, but a single direction is not.

**What the mesh adds.** The head is one piece of an integral and has no meaning apart from its mesh. At $8\times8\times12$ it is $0.134$ eV, half the former value, because $Q\propto N^{-1/3}$. Integrating over the true box-shaped cell of the $4\times4\times6$ mesh gives $0.263$ eV, so the sphere is 1.7 % high relative to the box.

The other mesh cells matter more. There the sum uses one value per cell of a function that still varies within the cell. On the nearly cubic $4\times4\times6$ mesh the 26 cells around the central one supply 54 % of this error, and cells farther out the rest; the share depends on the cell shape and is 13 % on a $4\times4\times4$ mesh. Because $f=1/(\mathbf q\cdot\varepsilon\cdot\mathbf q)$ scales as $q^{-2}$, this error too is proportional to the mesh spacing. To find the whole leading error, multiply $f$ by $e^{-s\,\mathbf q\cdot\varepsilon\cdot\mathbf q}$ with small $s$, and let $\Delta(s)$ be the integral minus the mesh sum without $\mathbf q=0$. Differentiating with respect to $s$ removes the denominator:

$$\frac{d\Delta}{ds}=-\int d^3q\,e^{-s\,\mathbf q\cdot\varepsilon\cdot\mathbf q}+\tau\sum_{\mathbf q\ne0}e^{-s\,\mathbf q\cdot\varepsilon\cdot\mathbf q}=-\tau,$$

where $\tau$ is the volume of a mesh cell. The last step holds up to exponentially small terms, since the mesh sum of a broad Gaussian, including $\mathbf q=0$, equals its integral. So $C=\Delta(s)+s\tau$ does not depend on $s$, and it is the full leading correction. As an energy, $e^2C/(8\pi^3\varepsilon_0)$ is $0.305$ eV. The sphere head falls short of it by $0.037$ eV, or 12 % of the full value.

A test used the same permittivities and mesh, with $f$ multiplied by $e^{-0.04q^2/b^2}$, $b$ being the in-plane spacing. On halving all spacings, the error left after adding the sphere head fell by a factor 1.94, and the error left after adding $C$ by 8.00. The first remainder is thus mainly linear in the spacing, the second cubic. The cubic remainder is small only if the integrand keeps its small-$q$ form over several cells. With $f$ multiplied by $e^{-sq^2}$, the correction needed on this mesh is $0.295$ eV for $s=0.025$ nm$^2$ and $0.265$ eV for $s=0.1$ nm$^2$; in the second case the sphere lies closer than $C$.

On a $4\times4\times4$ mesh, whose cells are longer along the axis, the sphere, the true cell and the full constant give $0.307$, $0.293$ and $0.315$ eV. The sphere now lies closer to the full value for two reasons. The error from the other cells, which is the full value minus that of the true cell, is about 0.02 eV instead of 0.04 eV. The excess of the sphere over the true cell, which offsets part of that error, has grown from 0.004 to 0.014 eV.

## Second derivation: the energy of a fixed charge

The permittivities are $p$ in the plane and $a>p$ along the axis. The first derivation averaged $1/(\hat{\mathbf q}\cdot\varepsilon\cdot\hat{\mathbf q})$ over directions and found $A=\arctan\sqrt{a/p-1}\,/\sqrt{p(a-p)}$. The mesh cell at $\mathbf q=0$ was replaced by a sphere of radius $Q$, with bare energy $v_0=e^2Q/(2\pi^2\varepsilon_0)$. At the band energy the heads were $-v_0(1+A)/2$ for occupied and $-v_0(1-A)/2$ for empty states, with difference $v_0A$. In the example $A=0.1369$, $Q=2.134$ nm$^{-1}$, $v_0=1.956$ eV and $v_0A=0.268$ eV. The same results are now obtained in real space, from the potential around a charge at rest.

**The potential of a point charge.** In a uniform medium with this permittivity, the potential $\phi$ of a charge $e$ at the origin obeys

$$\varepsilon_0\left[p\,(\partial_x^2+\partial_y^2)+a\,\partial_z^2\right]\phi=-e\,\delta(\mathbf r).$$

Stretch the coordinates: $x=\sqrt p\,X$, $y=\sqrt p\,Y$, $z=\sqrt a\,Z$. Then $p\,\partial_x^2=\partial_X^2$, and likewise for the other two, so the operator becomes the ordinary Laplacian. The volume element is $d^3r=p\sqrt a\,d^3R$, so $\delta(\mathbf r)=\delta(\mathbf R)/(p\sqrt a)$. The equation is that of a charge $e/(p\sqrt a)$ in vacuum, with the solution

$$\phi=\frac{e}{4\pi\varepsilon_0\,p\sqrt a\,|\mathbf R|},\qquad |\mathbf R|^2=\frac{x^2+y^2}p+\frac{z^2}a.$$

Let $\nu=z/r$ be the cosine of the angle between the position and the axis. Then

$$p^2a\,|\mathbf R|^2=r^2\left[pa(1-\nu^2)+p^2\nu^2\right]=r^2\left[pa-p(a-p)\nu^2\right],$$

and the potential is

$$\phi=\frac{e}{4\pi\varepsilon_0r}\,\frac1{\sqrt{pa-p(a-p)\nu^2}}.$$

On the axis, $\nu=1$, the potential is reduced by $p$. In the plane, $\nu=0$, it is reduced by $\sqrt{pa}$. So the potential at a distance along the axis is governed by the in-plane permittivity, although a plane wave of potential along the axis is screened by $a$. The direction of a position and that of a wavevector play different parts, and the two angular functions are not the same.

The wavevector average has given $A$ and the head part of the gap, $v_0A$, and the potential of a fixed point charge in the same medium is now known. It remains to average that potential over directions of position, to recover the head energies from it, and to examine what the two derivations assume and neglect.
